# Why a silicon nanocrystal takes twelve electrons without an orbital gap: a program that tests the result

```python
# Result under test: in a spherical silicon dot with six uncoupled valleys and
# constant pair repulsion U, charging thresholds mu(N) are spaced by U up to
# N = 12; the thirteenth electron pays U + Delta (Delta = orbital gap).
# Lengths in nm, energies in eV. m_l, m_t: valley masses over the electron mass.
# Envelopes vanish on the dot surface; basis = (1-r^2) * polynomials, r in radii.
import numpy as np
from numpy.polynomial import legendre as leg
from scipy import constants as sc
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.integrate import quad, solve_ivp

# Rough typical parameters of a silicon nanocrystal memory
radius, oxide = 2.5, 4.0
m_l, m_t, m_ox = 0.916, 0.19, 0.42
eps_si, eps_ox, barrier = 11.7, 3.9, 3.1
lattice, temperature = 0.543, 300.0
t0 = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18       # hbar^2/2m, eV nm^2
coul = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9     # e^2/4 pi eps0, eV nm
kin = t0 / radius**2


def make_basis(degree):
    powers = np.array([(a, b, c) for a in range(degree + 1)
                       for b in range(degree + 1 - a)
                       for c in range(degree + 1 - a - b)])
    dcoef = leg.legder(np.eye(degree + 1))

    def evaluate(points):
        val = [leg.legvander(points[i], degree)[:, powers[:, i]] for i in range(3)]
        der = [(leg.legvander(points[i], degree - 1) @ dcoef)[:, powers[:, i]]
               for i in range(3)]
        poly = val[0] * val[1] * val[2]
        edge = (1 - np.sum(points**2, axis=0))[:, None]
        dpoly = [der[0] * val[1] * val[2], val[0] * der[1] * val[2],
                 val[0] * val[1] * der[2]]
        grads = [edge * dpoly[i] - 2 * points[i][:, None] * poly for i in range(3)]
        return edge * poly, grads
    return evaluate


def make_matrices(degree):
    n = degree + 4
    g, w = leg.leggauss(n)
    r, c, p = np.meshgrid((g + 1) / 2, g, 2 * np.pi * np.arange(2 * n) / (2 * n),
                          indexing="ij")
    weight = ((w / 2)[:, None, None] * w[None, :, None] * r**2 * np.pi / n).ravel()
    s = np.sqrt(1 - c**2)
    pts = np.array([(r * s * np.cos(p)).ravel(), (r * s * np.sin(p)).ravel(),
                    (r * c).ravel()])
    evaluate = make_basis(degree)
    f, grads = evaluate(pts)
    overlap = f.T @ (weight[:, None] * f)
    zmat = f.T @ ((weight * pts[2])[:, None] * f)
    tmat = np.array([[gi.T @ (weight[:, None] * gj) for gj in grads] for gi in grads])
    return evaluate, f, overlap, zmat, tmat


evaluate, values, overlap, zmat, tmat = make_matrices(10)


def solve_tensor(inv_mass, slope=0.0, mats=(overlap, zmat, tmat)):
    ham = np.einsum("ij,ijab->ab", inv_mass, mats[2]) + slope * mats[1]
    return eigh((ham + ham.T) / 2, mats[0])


def valley(axis, stretch=(1, 1, 1), field_drop=0.0):
    axis = np.array(axis, float)
    tensor = np.eye(3) / m_t + (1 / m_l - 1 / m_t) * np.outer(axis, axis)
    tensor = tensor / np.outer(stretch, stretch)
    e, v = solve_tensor(tensor, field_drop / kin)
    return kin * e, v


# Isotropic limit against zeros of spherical Bessel functions
x1 = brentq(lambda x: np.sin(x) - x * np.cos(x), 4, 5)
iso = solve_tensor(np.eye(3))[0]
assert abs(iso[0] - np.pi**2) < 1e-5
assert np.allclose(iso[1:4], x1**2, atol=1e-4)
# Directional kinetic shares 1/3 (s), 3/5 and 1/5 (p) from a small mass change
delta = 1e-4
shift = (solve_tensor(np.diag([1, 1, 1 + delta]))[0] - iso) / delta
assert abs(shift[0] / np.pi**2 - 1 / 3) < 1e-3
assert np.allclose(shift[1:4] / x1**2, [1 / 5, 1 / 5, 3 / 5], atol=1e-3)

# Six valleys, diagonalized one by one, and one oblique axis
axes = [(1, 0, 0), (-1, 0, 0), (0, 1, 0), (0, -1, 0), (0, 0, 1), (0, 0, -1)]
six = np.array([valley(a)[0][:3] for a in axes])
assert np.ptp(six, axis=0).max() < 1e-7
assert np.allclose(valley((1 / 3, 2 / 3, 2 / 3))[0][:3], six[0], atol=1e-7)
e_z, vec_z = valley((0, 0, 1))
e_s, e_p, e_next = e_z[:3]
gap = e_p - e_s
assert gap > 0.01 and e_next - e_p > 0.01
small = make_matrices(8)
tensor_z = np.diag([1 / m_t, 1 / m_t, 1 / m_l])
coarse = kin * solve_tensor(tensor_z, mats=small[2:])[0]
assert np.allclose(coarse[:2], e_z[:2], atol=1e-3)   # basis convergence
ground = values @ vec_z[:, 0]
ground *= np.sign(ground.sum())
assert ground.min() > -1e-4 * ground.max()           # nodeless, to basis error
second = values @ vec_z[:, 1]
mirror = evaluate(np.array([[0.1, 0.1], [0.2, 0.2], [0.5, -0.5]]))[0] @ vec_z[:, 1]
assert abs(mirror[0] + mirror[1]) < 1e-6 * np.abs(second).max()  # odd along axis
bound_s = kin * np.pi**2 * (2 / m_t + 1 / m_l) / 3
bound_p = kin * x1**2 * (0.6 / m_l + 0.4 / m_t)
assert e_s < bound_s and e_p < bound_p

# Repulsion: multipoles of the ground density in a dielectric sphere
n_r = 400
h = 1 / n_r
r = (np.arange(n_r) + 0.5) * h
c, wc = leg.leggauss(20)
rr, cc = np.meshgrid(r, c, indexing="ij")
pts = np.array([(rr * np.sqrt(1 - cc**2)).ravel(), 0 * rr.ravel(), (rr * cc).ravel()])
density = (evaluate(pts)[0] @ vec_z[:, 0]).reshape(rr.shape)**2
multipole = {}
for l in (0, 2, 4):
    rho = (2 * l + 1) / 2 * density @ (wc * leg.legval(c, np.eye(l + 1)[l]))
    charge = r**2 * rho * h
    lo, hi = np.minimum.outer(r, r), np.maximum.outer(r, r)
    react = (l + 1) * (eps_si - eps_ox) / (eps_si * (l * eps_si + (l + 1) * eps_ox))
    kernel = lo**l / hi**(l + 1) / eps_si + react * np.outer(r, r)**l
    pref = 4 * np.pi / (2 * l + 1)
    multipole[l] = pref**2 * charge @ kernel @ charge
    # independent road: finite-volume Poisson equation with the dielectric step
    cond = eps_si * (np.arange(1, n_r) * h)**2 / h
    diag = np.full(n_r, l * (l + 1) * eps_si * h)
    diag[:-1] += cond
    diag[1:] += cond
    diag[-1] += 1 / (h / (2 * eps_si) + 1 / (eps_ox * (l + 1)))
    mat = np.diag(diag) - np.diag(cond, 1) - np.diag(cond, -1)
    potential = np.linalg.solve(mat, 4 * np.pi * charge)
    assert abs(pref * charge @ potential - multipole[l]) < 2e-4
    if l == 0:
        assert abs(4 * np.pi * charge.sum() - 1) < 1e-4
u_pair = coul / radius * multipole[0]
j_same = coul / radius * sum(multipole.values())
j_perp = coul / radius * sum(multipole[l] * leg.legval(0, np.eye(l + 1)[l])
                             for l in multipole)


def thresholds(orbitals, count):
    """mu at which each electron enters: minimum of E(N) - mu N on a mu grid."""
    spin_orbitals = np.repeat(np.ravel(orbitals), 2)
    best = np.full(len(spin_orbitals) + 1, np.inf)
    best[0] = 0
    for e in spin_orbitals:                          # minimum over all subsets
        best[1:] = np.minimum(best[1:], best[:-1] + e)
    n = np.arange(len(best))
    total = best + u_pair * n * (n - 1) / 2
    mu = np.arange(0, e_next + (count + 1) * u_pair + 0.5, 1e-4)
    number = np.argmin(total[None, :] - mu[:, None] * n[None, :], axis=1)
    return mu[np.searchsorted(number, np.arange(1, count + 1))]


def gaps_after(mu):
    return [int(i) + 1 for i in np.where(np.diff(mu) - u_pair > 1e-3)[0]]


ladder = thresholds(six, 14)
steps = np.diff(ladder)
assert np.allclose(steps[:11], u_pair, atol=2.1e-4)  # mu grid spacing 1e-4
assert abs(steps[11] - u_pair - gap) < 2.1e-4
assert abs(steps[12] - u_pair) < 2.1e-4
assert gaps_after(ladder) == [12]
one_valley = gaps_after(thresholds(six[0], 4))
assert one_valley[0] == 2
aspect = 1.10
stretch = (aspect**(-1 / 3), aspect**(-1 / 3), aspect**(2 / 3))
long_dot = np.array([valley(a, stretch)[0][:3] for a in axes])
long_gaps = gaps_after(thresholds(long_dot, 13))
assert long_gaps[0] < 12
shape_split = np.ptp(long_dot[:, 0])

# Field across the dot, screened as in a dielectric sphere
field_ox = 1.0                                       # MV/cm; 1 MV/cm = 0.1 V/nm
drop = 0.1 * field_ox * 3 * eps_ox / (eps_si + 2 * eps_ox) * radius
field_split = abs(valley((0, 0, 1), field_drop=drop)[0][0]
                  - valley((1, 0, 0), field_drop=drop)[0][0])

# Finite oxide barrier with direction-averaged inverse mass
m_in = 3 / (2 / m_t + 1 / m_l)
step = radius / 2500
rad = (np.arange(4000) + 0.5) * step
face = np.arange(4001) * step
inside = rad < radius
mass = np.where(inside, m_in, m_ox)
face_mass = np.concatenate([[m_in], (mass[1:] + mass[:-1]) / 2, [m_ox]])
flux = t0 * face**2 / face_mass / step**2


def finite_well(l):
    diag = (flux[1:] + flux[:-1]) / rad**2 + t0 * l * (l + 1) / (mass * rad**2)
    diag = diag + np.where(inside, 0, barrier)
    e, v = eigh_tridiagonal(diag, -flux[1:-1] / (rad[1:] * rad[:-1]),
                            select="i", select_range=(0, 0))
    return e[0], v[:, 0]**2


well_s, prob = finite_well(0)
well_p, _ = finite_well(1)


def matching(k):
    kappa = np.sqrt(m_ox * (barrier - t0 * k**2 / m_in) / t0)
    return ((k / np.tan(k * radius) - 1 / radius) / m_in
            + (kappa + 1 / radius) / m_ox)


k_root = brentq(matching, 1e-3 / radius, (np.pi - 1e-6) / radius)
assert abs(t0 * k_root**2 / m_in - well_s) < 1e-4
hard_s = kin * np.pi**2 / m_in
hard_gap = kin * (x1**2 - np.pi**2) / m_in

# Valley coupling by the oxide step and intervalley exchange, with Bloch factors
# set to one at the shortest wave vectors. For opposite valleys the true factor
# vanishes at the valley minima, so these values do not give the real size.
zone = 2 * np.pi / lattice
q_opp, q_perp = 0.30 * zone, np.sqrt(2 * 0.15**2 + 1) * zone


def coupling(q):
    out = ~inside
    return barrier * abs(np.sum(prob[out] * np.exp(1j * q * rad[out]) / (q * rad[out])))


v_opp, v_perp = coupling(q_opp), coupling(q_perp)
pair = np.kron(np.eye(3), np.array([[0, 1], [1, 0]]))
perp = 1 - np.kron(np.eye(3), np.ones((2, 2)))
valley_split = max(np.ptp(np.linalg.eigvalsh(s * v_opp * pair + v_perp * perp))
                   for s in (1, -1))
rho_squared = 2 * np.pi * np.sum(density**2 @ wc * r**2) * h / radius**3
exchange = coul * 4 * np.pi / (eps_si * q_opp**2) * rho_squared


# Escape of electron N through an oxide shell in every direction, isolated-dot
# potential outside. A planar channel is reached only by a narrow cone of paths,
# which makes the lifetime of a given electron some hundred times longer.
def lifetime(n):
    def kappa(x):
        height = barrier - e_s - (n - 1) * (u_pair - coul / (eps_ox * x))
        assert height > 0
        return np.sqrt(m_ox * height / t0)
    action = quad(kappa, radius, radius + oxide)[0]
    start = radius + oxide
    wave = solve_ivp(lambda s, y: [kappa(start - s)**2 - y[0]**2, y[0]], (0, oxide),
                     [kappa(start), 0], rtol=1e-8, atol=1e-10)
    assert abs(2 * wave.y[1, -1] - 2 * action) < 1   # wave equation against WKB
    return np.log10(sc.h / (e_s * sc.e)) + 2 * action / np.log(10)


surface_field = 10 * 12 * coul / (eps_ox * radius**2)
image_cut = coul / (eps_ox * 2 * (radius + oxide))
thermal = sc.k * temperature / sc.e

print(f"dot radius: {radius:.2f} nm = {10 * radius:.1f} angstrom")
print(f"tunnel oxide thickness: {oxide:.1f} nm")
print(f"masses m_l, m_t, oxide: {m_l}, {m_t}, {m_ox} electron masses")
print(f"dielectric constants Si, SiO2: {eps_si}, {eps_ox}")
print(f"oxide barrier: {barrier:.2f} eV")
print(f"kinetic unit hbar^2/(2 m_e R^2): {kin:.6f} eV")
print(f"first p-type Bessel zero x1: {x1:.5f}")
print(f"lowest level E_s: {e_s:.4f} eV; trial bound {bound_s:.4f} eV")
print(f"second level E_p: {e_p:.4f} eV; trial bound {bound_p:.4f} eV")
print(f"third level in a valley: {e_next:.4f} eV")
print(f"largest difference of E_s among six valleys: {np.ptp(six[:, 0]):.1e} eV")
print(f"orbital gap Delta: {gap:.4f} eV")
print(f"charging energy U: {u_pair:.4f} eV")
print(f"capacitance e^2/U: {sc.e / u_pair * 1e18:.3f} aF")
for n in (1, 2, 11, 12, 13, 14):
    print(f"threshold mu({n}): {ladder[n - 1]:.3f} eV")
print(f"spacing mu(12)-mu(11): {steps[10]:.3f} eV")
print(f"spacing mu(13)-mu(12): {steps[11]:.3f} eV")
print(f"spacing mu(14)-mu(13): {steps[12]:.3f} eV")
print(f"one-valley control: first orbital gap after {one_valley[0]} electrons")
print(f"elongated dot, aspect {aspect:.2f}: orbital gaps after {long_gaps} electrons")
print(f"elongated dot, valley energy difference: {shape_split:.4f} eV")
print(f"valley difference in {field_ox:.1f} MV/cm oxide field: {field_split:.4f} eV")
print(f"strain 0.1% times rough 9 eV deformation potential: {0.001 * 9:.4f} eV")
print(f"averaged-mass E_s, hard wall: {hard_s:.4f} eV; finite barrier: {well_s:.4f} eV")
print(f"averaged-mass gap, hard: {hard_gap:.4f} eV; finite: {well_p - well_s:.4f} eV")
print(f"probability in oxide: {prob[~inside].sum():.4f}")
print(f"valley coupling, Bloch factors one, opposite: {v_opp:.5f} eV; perpendicular: {v_perp:.5f} eV")
print(f"valley splitting, Bloch factors one, full spread: {valley_split:.4f} eV")
print(f"repulsion, same valley axis: {j_same:.4f} eV; perpendicular: {j_perp:.4f} eV")
print(f"opposite-valley exchange term, Bloch factor set to one: {exchange:.4f} eV")
print(f"thermal energy at {temperature:.0f} K: {thermal:.4f} eV")
print(f"reduction of U by a metallic channel: {image_cut:.4f} eV")
print(f"oxide field at dot surface, 12 electrons: {surface_field:.2f} MV/cm")
print("rough oxide breakdown field for comparison: 10 MV/cm")
print(f"log10 of lifetime in s, escape in all directions, electron 1: {lifetime(1):.1f}")
print(f"log10 of lifetime in s, escape in all directions, electron 12: {lifetime(12):.1f}")
print("no test failed")
```

Running it gives:

```
dot radius: 2.50 nm = 25.0 angstrom
tunnel oxide thickness: 4.0 nm
masses m_l, m_t, oxide: 0.916, 0.19, 0.42 electron masses
dielectric constants Si, SiO2: 11.7, 3.9
oxide barrier: 3.10 eV
kinetic unit hbar^2/(2 m_e R^2): 0.006096 eV
first p-type Bessel zero x1: 4.49341
lowest level E_s: 0.2283 eV; trial bound 0.2330 eV
second level E_p: 0.3262 eV; trial bound 0.3397 eV
third level in a valley: 0.4492 eV
largest difference of E_s among six valleys: 2.5e-16 eV
orbital gap Delta: 0.0978 eV
charging energy U: 0.1888 eV
capacitance e^2/U: 0.849 aF
threshold mu(1): 0.228 eV
threshold mu(2): 0.417 eV
threshold mu(11): 2.116 eV
threshold mu(12): 2.305 eV
threshold mu(13): 2.592 eV
threshold mu(14): 2.781 eV
spacing mu(12)-mu(11): 0.189 eV
spacing mu(13)-mu(12): 0.287 eV
spacing mu(14)-mu(13): 0.189 eV
one-valley control: first orbital gap after 2 electrons
elongated dot, aspect 1.10: orbital gaps after [8, 12] electrons
elongated dot, valley energy difference: 0.0136 eV
valley difference in 1.0 MV/cm oxide field: 0.0076 eV
strain 0.1% times rough 9 eV deformation potential: 0.0090 eV
averaged-mass E_s, hard wall: 0.2330 eV; finite barrier: 0.1871 eV
averaged-mass gap, hard: 0.2437 eV; finite: 0.1957 eV
probability in oxide: 0.0065
valley coupling, Bloch factors one, opposite: 0.00215 eV; perpendicular: 0.00046 eV
valley splitting, Bloch factors one, full spread: 0.0062 eV
repulsion, same valley axis: 0.1892 eV; perpendicular: 0.1886 eV
opposite-valley exchange term, Bloch factor set to one: 0.0062 eV
thermal energy at 300 K: 0.0259 eV
reduction of U by a metallic channel: 0.0284 eV
oxide field at dot surface, 12 electrons: 7.09 MV/cm
rough oxide breakdown field for comparison: 10 MV/cm
log10 of lifetime in s, escape in all directions, electron 1: 5.8
log10 of lifetime in s, escape in all directions, electron 12: 1.5
no test failed
```
